# Convexity and the stability of ordered shear-plane oxides at zero temperature: a numerical check

```python
# Result under test: parallel shear planes at integer distances r (in layers),
# with pair repulsion V(r) = A*q**r, q = exp(-1/xi), have every uniform
# array of spacing n as a zero-temperature ground state (hull vertex).
# x = planes per layer = missing oxygen per metal atom; eps = cost of a plane.
# All energies are in eV per missing oxygen, or eV per metal atom for e(x).
# m = minus the oxygen chemical potential; a window is the m range of a member.
from fractions import Fraction
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy import constants as const

eps, A, xi = 3.8, 0.5, 1.5
layer_nm, site_nm2, T = 0.17, 0.18, 1300.0
q = np.exp(-1 / xi)
kT = const.k * T / const.e
REACH = 120                      # pair distances beyond this are below 1e-34 eV


def V(r):
    return A * q**r


def ring_energy(gaps):
    """Energy per layer of a periodic array, by direct pair summation."""
    size = sum(gaps)
    occ = np.zeros(size)
    occ[np.cumsum(gaps) % size] = 1
    pairs = sum(V(r) * (occ @ np.roll(occ, -r)) for r in range(1, REACH))
    return (eps * occ.sum() + pairs) / size


def excess(x):
    """Derived lattice energy per layer, without eps*x, at rational density x."""
    p, size = x.numerator, x.denominator
    total, k = 0.0, 1
    while k * size // p < REACH:
        low, rest = divmod(k * size, p)
        total += V(low) + rest / p * (V(low + 1) - V(low))
        k += 1
    return total * p / size


def W(n):
    return A * q**n / (1 - q**n)


def lower_edge(n):
    return eps + W(n) + A * n * (1 - q) * q**n / (1 - q**n)**2


def width(n):
    return A * n * (1 - q)**2 * q**(n - 1) / (1 - q**n)**2


def hull_vertices(points):
    """Densities at the vertices of the lower convex hull of {x: energy}."""
    hull = []
    for x in sorted(points):
        c = (float(x), points[x], x)
        while len(hull) > 1:
            a, b = hull[-2], hull[-1]
            if (b[0]-a[0])*(c[1]-a[1]) - (b[1]-a[1])*(c[0]-a[0]) > 0:
                break
            hull.pop()
        hull.append(c)
    return {h[2] for h in hull}


# Convexity of the smooth bound: numerical derivative of the explicit sum
mp.mp.dps = 40
for x0 in (mp.mpf(1) / 4, mp.mpf("0.15"), mp.mpf("0.4")):
    def smooth(x):
        return x * (eps + mp.nsum(lambda k: A * mp.exp(-k / (x * xi)), [1, 80]))
    curvature = mp.diff(smooth, x0, 2)
    derived = sum(k**2 / mp.mpf(xi)**2 * A * mp.exp(-k / (x0 * xi))
                  for k in range(1, 81)) / x0**3
    assert curvature > 0 and abs(curvature / derived - 1) < 1e-8

# Exhaustive search over every arrangement on rings
checked = 0
worst = 0.0
for size in range(6, 17):
    states = np.arange(1, 2**size, dtype=np.int64)
    bits = sum((np.arange(2**size) >> j) & 1 for j in range(size))
    planes = bits[states]
    energy = eps * planes.astype(float)
    for r in range(1, size + 1):
        shifted = ((states >> r) | (states << (size - r))) & (2**size - 1)
        strength = sum(V(r + j * size) for j in range(REACH // size + 1))
        energy += strength * bits[states & shifted]
    for p in range(1, size + 1):
        cell = energy[planes == p]
        x = Fraction(p, size)
        error = abs(cell.min() / size - eps * float(x) - excess(x))
        worst = max(worst, error)
        assert error < 1e-11
        if size % p == 0:        # uniform array: unique up to translation
            assert np.sum(cell < cell.min() + 1e-9) == size // p
    checked += len(states)

# Window edges from direct sums with one gap longer or shorter
for n in range(3, 11):
    e0 = ring_energy([n])
    slopes = []
    for change in (1, -1):
        gaps = [n] * 45 + [n + change]
        x = len(gaps) / sum(gaps)
        slopes.append((ring_energy(gaps) - e0) / (x - 1 / n))
    assert abs(slopes[0] - lower_edge(n)) < 1e-9
    assert abs(slopes[1] - slopes[0] - width(n)) < 1e-9

# Nearest-neighbour window from chords between members


def near_width(n):
    return n * (V(n + 1) + V(n - 1) - 2 * V(n))


def chord(energy_per_plane, n):
    a, b = energy_per_plane(n) / n, energy_per_plane(n + 1) / (n + 1)
    return (a - b) * n * (n + 1)


for n in range(3, 11):
    assert abs(chord(V, n - 1) - chord(V, n) - near_width(n)) < 1e-12
members_only = chord(W, 3) - chord(W, 4)
assert members_only > width(4) > near_width(4)

# Ordered 4,5 intergrowth against the two-phase mixture of 4 and 5
mixture = (4 * ring_energy([4]) + 5 * ring_energy([5])) / 9
depth = (mixture - ring_energy([4, 5])) * 9 / 2
assert depth > 0
near_mixed = (V(4) + V(5)) / 9
near_chord = (4 * V(4) / 4 + 5 * V(5) / 5) / 9
assert abs(near_mixed - near_chord) < 1e-14

# Pressure window from the ideal-gas chemical potential of O2


def gas_mu(p):
    mass = 32 * const.atomic_mass
    wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T)
    return kT * np.log(p * wavelength**3 / (const.k * T))


def decades(dm):
    return 2 * dm / (kT * np.log(10))


for n in (4, 9):
    rise = gas_mu(1e-10 * 10**decades(width(n))) - gas_mu(1e-10)
    assert abs(rise / 2 - width(n)) < 1e-10

# Competing phase at x_c = 1/2 with energy x_c*(eps + D)
x_c = Fraction(1, 2)


def survives(n, D):
    limit = (D * float(x_c) - W(n) / n) / (float(x_c) - 1 / n)
    return lower_edge(n) - eps < limit


shear = {Fraction(p, s): 0.0 for s in range(2, 41) for p in range(1, s)
         if Fraction(1, 20) <= Fraction(p, s) <= x_c}
shear = {x: excess(x) for x in shear}
shear[Fraction(0)] = 0.0
for D in (-0.01, 0.01, 0.03, 0.09, 0.2):
    points = dict(shear)
    points[x_c] = min(points[x_c], D * float(x_c))
    corners = hull_vertices(points)
    for n in range(3, 13):
        assert (Fraction(1, n) in corners) == survives(n, D)
D_c = 0.09
first_left = {D: min(n for n in range(3, 60) if survives(n, D))
              for D in (0.01, 0.03, D_c)}

# Even-odd modulation: a repulsion can be positive, decaying and not convex
b_crit = ((1 - q) / (1 + q))**2
for factor in (0.9, 1.1):
    b = factor * b_crit
    wavy = {n: V(n) * (1 + b * (-1)**n) for n in range(3, 18)}
    assert all(wavy[n] > wavy[n + 1] > 0 for n in range(3, 17))
    points = {Fraction(1, n): wavy[n] / n for n in wavy}
    points[Fraction(0)] = 0.0
    corners = hull_vertices(points)
    for n in range(4, 16):
        expected = factor < 1 or n % 2 == 1
        assert (Fraction(1, n) in corners) == expected

# Van der Waals attraction of thin sheets, pairwise additive
hamaker_J, sheet_nm = 1e-20, 0.2


def vdw(n):
    d = n * layer_nm
    per_area = -hamaker_J * sheet_nm**2 / (2 * np.pi * d**4)
    return per_area * site_nm2 / const.e


d_test = 9 * layer_nm
integral = quad(lambda r: 2 * np.pi * r / (r * r + d_test**2)**3, 0, np.inf)[0]
direct = -hamaker_J * sheet_nm**2 / np.pi**2 * integral * site_nm2 / const.e
assert abs(direct / vdw(9) - 1) < 1e-6


def W_total(n):
    return W(n) + sum(vdw(k * n) for k in range(1, 400))


totals = {n: W_total(n) for n in range(3, 121)}
n_last = min(totals, key=totals.get)
points = {Fraction(1, n): totals[n] / n for n in totals}
points[Fraction(0)] = 0.0
corners = hull_vertices(points)
assert totals[n_last] < 0
assert max(x.denominator for x in corners if x > 0) == n_last

# Cost of moving one plane by one layer, against a direct sum


def shift_cost(n):
    return A * (1 - q)**2 * q**(n - 1) / (1 - q**n)


for n in (4, 9):
    regular, moved = [n] * 40, [n + 1, n - 1] + [n] * 38
    cost = (ring_energy(moved) - ring_energy(regular)) * 40 * n
    assert abs(cost - shift_cost(n)) < 1e-10

# Half-layer collapse per plane, nearest-neighbour strength held fixed
collapsed = sum(k * 4 * q**(-(k - 1) / 2) *
                (V(4*k + 1) + V(4*k - 1) - 2 * V(4*k)) for k in range(1, 30))

print(f"plane cost eps = {eps:.2f} eV per missing O")
print(f"repulsion prefactor A = {A:.2f} eV per missing O")
print(f"decay length xi = {xi:.2f} layers = {xi*layer_nm:.3f} nm")
print(f"decay factor per layer q = {q:.4f}")
print(f"layer thickness = {layer_nm:.2f} nm, site area = {site_nm2:.2f} nm^2")
print(f"temperature = {T:.0f} K, kT = {kT*1e3:.1f} meV")
print(f"arrangements enumerated = {checked}")
print(f"largest enumeration error = {worst:.1e} eV per metal atom")
print("n, O/M, V(n) meV, window low eV, high eV, width meV, decades of p(O2):")
for n in range(4, 10):
    lo, w = lower_edge(n), width(n)
    print(f"{n}  {2-1/n:.4f}  {V(n)*1e3:.3f}  {lo:.4f}  {lo+w:.4f}"
          f"  {w*1e3:.2f}  {decades(w):.3f}")
print(f"n=4 width, nearest neighbours only = {near_width(4)*1e3:.2f} meV")
print(f"n=4 width, intergrowths ignored = {members_only*1e3:.2f} meV")
print(f"4,5 intergrowth below mixture = {depth*1e3:.3f} meV per missing O")
print(f"competitor: x_c = {float(x_c):.2f}, D = {D_c:.2f} eV per missing O")
for D, n in first_left.items():
    print(f"lowest surviving member (n >= 3) for D = {D:.2f} eV: n = {n}")
print(f"critical even-odd modulation b = {b_crit:.4f}")
for n in (4, 9):
    sites = kT / shift_cost(n)
    print(f"n={n}: one-layer shift costs {shift_cost(n)*1e3:.3f} meV per site")
    print(f"n={n}: patch with shift cost kT = {sites:.1f} sites"
          f" = {sites*site_nm2:.2f} nm^2")
print(f"1% shift of one classical mode = {kT*np.log(1.01)*1e3:.2f} meV")
print(f"Hamaker constant = {hamaker_J:.1e} J, sheet = {sheet_nm:.2f} nm")
print(f"van der Waals pair energy at n=9 = {vdw(9)*1e3:.4f} meV")
print(f"last member with van der Waals: n = {n_last}"
      f" (spacing {n_last*layer_nm:.2f} nm)")
print(f"interaction energy there = {totals[n_last]*1e9:.1f} neV per missing O")
print(f"n=4 width with half-layer collapse = {collapsed*1e3:.2f} meV")
print("tests ok")
```

It prints:

```
plane cost eps = 3.80 eV per missing O
repulsion prefactor A = 0.50 eV per missing O
decay length xi = 1.50 layers = 0.255 nm
decay factor per layer q = 0.5134
layer thickness = 0.17 nm, site area = 0.18 nm^2
temperature = 1300 K, kT = 112.0 meV
arrangements enumerated = 130997
largest enumeration error = 1.7e-15 eV per metal atom
n, O/M, V(n) meV, window low eV, high eV, width meV, decades of p(O2):
4  1.7500  34.742  3.9154  3.9894  74.01  0.574
5  1.8000  17.837  3.8652  3.9094  44.23  0.343
6  1.8333  9.158  3.8371  3.8634  26.29  0.204
7  1.8571  4.702  3.8211  3.8365  15.47  0.120
8  1.8750  2.414  3.8119  3.8209  8.99  0.070
9  1.8889  1.239  3.8067  3.8119  5.17  0.040
n=4 width, nearest neighbours only = 64.08 meV
n=4 width, intergrowths ignored = 88.34 meV
4,5 intergrowth below mixture = 0.319 meV per missing O
competitor: x_c = 0.50, D = 0.09 eV per missing O
lowest surviving member (n >= 3) for D = 0.01 eV: n = 8
lowest surviving member (n >= 3) for D = 0.03 eV: n = 6
lowest surviving member (n >= 3) for D = 0.09 eV: n = 4
critical even-odd modulation b = 0.1034
n=4: one-layer shift costs 17.218 meV per site
n=4: patch with shift cost kT = 6.5 sites = 1.17 nm^2
n=9: one-layer shift costs 0.573 meV per site
n=9: patch with shift cost kT = 195.5 sites = 35.19 nm^2
1% shift of one classical mode = 1.11 meV
Hamaker constant = 1.0e-20 J, sheet = 0.20 nm
van der Waals pair energy at n=9 = -0.0131 meV
last member with van der Waals: n = 24 (spacing 4.08 nm)
interaction energy there = -223.1 neV per missing O
n=4 width with half-layer collapse = 78.59 meV
tests ok
```
